# Field-induced dipole interaction and van der Waals scattering of rubidium atoms

## Problem

Two identical neutral atoms, each in a spherically symmetric ground state, are placed in a uniform static electric field of strength \(F\). The vector from atom A to atom B has length \(R\) and direction \(\mathbf n\), and it makes the angle \(\theta\) with the field. Each atom has the static polarizability \(\alpha\). Without the field, the atoms attract each other through the dispersion energy \(-C_6/R^6\).

(a) Find the leading interaction that the field adds at large \(R\), including its sign, its numerical factor and its dependence on \(\theta\).

(b) Define in what sense this interaction can rival the dispersion energy in a collision at very low energy, and find the field at which it does so.

(c) Evaluate that field for two rubidium atoms of mass number 87.

Hartree atomic units are used throughout, so \(\hbar=m_e=e=1\) and \(4\pi\varepsilon_0=1\). The distance \(R\) is large enough for the electron clouds not to overlap, yet small enough for retardation to be neglected. The electron and nuclear spins are spectators.

The atomic data for part (c) are computed with the hybrid density functional PBE0. An effective potential replaces the inner 28 electrons of rubidium, and nine electrons are treated explicitly. This gives \(\alpha=393.9\), \(C_6=6354\) and an ionization energy \(I=0.1547\). The last digits of \(\alpha\) and \(C_6\) depend on the basis: a larger and more diffuse one gives 393.3 and 6342, and it leaves \(I\) unchanged. The reduced mass of the pair is half the mass of one atom, which is taken as 87 atomic mass units, \(\mu=7.930\times10^4\).

## First estimate by scaling

The field induces a dipole of size \(\alpha F\) in each atom. Two dipoles \(d\) at distance \(R\) interact with an energy of order \(d^2/R^3\), so the new energy is of order

\[
\frac{\alpha^2F^2}{R^3}.
\]

It falls off more slowly than \(C_6/R^6\). In any nonzero field it therefore wins at a sufficiently large distance, and a comparison of the two potentials means nothing until a distance has been chosen.

Slow collisions supply one. Confining the relative motion to a length \(R\) costs a kinetic energy of order \(1/(\mu R^2)\). The dispersion energy matches this cost when

\[
\frac{C_6}{R^6}\sim\frac{1}{\mu R^2}
\quad\Longrightarrow\quad
R\sim(\mu C_6)^{1/4}.
\]

Further out, dispersion is too weak to bend a slow wave. Equating the two potentials at this distance gives \(\alpha^2F^2\sim C_6/R^3\), and hence

\[
F_{\rm est}=\frac{1}{\alpha}\,C_6^{1/2}(\mu C_6)^{-3/8}
=\frac{C_6^{1/8}}{\alpha\,\mu^{3/8}} .
\]

A first estimate can do without a computed \(C_6\). Dispersion is a second-order effect of the fluctuating dipoles. Its strength is of order \(\alpha^2\) times a typical excitation energy, for which the ionization energy may stand:

\[
C_6\sim\alpha^2I=(393.9)^2(0.1547)\approx2.4\times10^4 .
\]

With \((2.4\times10^4)^{1/8}=3.53\) and \(\mu^{3/8}=68.7\),

\[
F_{\rm est}\approx\frac{3.53}{393.9\times68.7}\approx1.3\times10^{-4},
\]

or about 670 kV/cm. The estimate gives neither the sign nor the angular dependence. It also passes over a difficulty: if the interaction averages to zero over all directions, it is not clear that it affects an isotropic slow wave at all.

## Full solution

### The atom in the field

Let the field point along \(z\). For one atom the perturbation is \(-Fd_z\), where \(d_z\) is the dipole operator. To first order in \(F\), the ground state becomes

\[
|\phi_F\rangle=|0\rangle+F\sum_k|k\rangle\frac{\langle k|d_z|0\rangle}{\omega_k},
\qquad \omega_k=E_k-E_0>0 .
\]

The two minus signs, one from the perturbation and one from the energy denominator \(E_0-E_k\), have cancelled. The unperturbed state has definite parity, so \(\langle0|d_z|0\rangle=0\). The cross terms give

\[
\langle d_z\rangle=2F\sum_k\frac{|\langle k|d_z|0\rangle|^2}{\omega_k}=\alpha F,
\]

which also defines \(\alpha\). Reversing the field reverses the dipole, so the next correction is of order \(F^3\). Rotational symmetry about \(z\) makes the other two components vanish.

### The interaction between the atoms

Let charge \(q_i\) of atom A sit at \(\mathbf r_i\) from its nucleus, and charge \(q_j\) of atom B at \(\mathbf r_j\) from its own. Their separation is \(R\mathbf n+\mathbf s\) with \(\mathbf s=\mathbf r_j-\mathbf r_i\), and

\[
\frac{1}{|R\mathbf n+\mathbf s|}
=\frac1R-\frac{\mathbf n\cdot\mathbf s}{R^2}
+\frac{3(\mathbf n\cdot\mathbf s)^2-s^2}{2R^3}+\dots
\]

This is multiplied by \(q_iq_j\) and summed over all charges. Both atoms are neutral, so a term that lacks \(\mathbf r_i\) or lacks \(\mathbf r_j\) sums to zero. The first two terms disappear. In the third, the mixed parts are \(-2(\mathbf n\cdot\mathbf r_i)(\mathbf n\cdot\mathbf r_j)\) from \((\mathbf n\cdot\mathbf s)^2\) and \(-2\,\mathbf r_i\cdot\mathbf r_j\) from \(s^2\). What remains is

\[
V=\frac{\mathbf d_A\cdot\mathbf d_B-3(\mathbf d_A\cdot\mathbf n)(\mathbf d_B\cdot\mathbf n)}{R^3}.
\]

Both mean dipoles equal \(\alpha F\) along \(z\), and \(n_z=\cos\theta\). The expectation value of \(V\) in the product of the two field-dressed states is therefore

\[
\boxed{\,U=\frac{C_3}{R^3}\,(1-3\cos^2\theta),\qquad C_3=\alpha^2F^2\,}
\]

This answers part (a). Atoms in line with the field attract with \(-2C_3/R^3\). Atoms side by side repel with \(+C_3/R^3\). The interaction changes sign at \(\theta=54.7^\circ\).

Higher multipoles do not alter this term. In a spherical atom, the mean multipole of rank \(l\) must be built from at least \(l\) factors of the field vector. In first order, ranks \(l_A\) and \(l_B\) thus contribute at order \(F^{\,l_A+l_B}/R^{\,l_A+l_B+1}\), with both ranks at least one. At order \(F^2\) this leaves the dipole pair alone. The dipole–quadrupole terms of order \(F^3/R^4\) cancel because the atoms are identical. At large \(R\), the leading corrections to \(U\) are of order \(F^4/R^3\), from the nonlinear response of the atoms, and of order \(F^2/R^6\), from the second order in \(V\).

### Why there is no factor one half

The energy of a single induced dipole is \(-\tfrac12\alpha F^2\), and one may ask whether a similar half belongs in \(U\). A classical pair settles this. Take the field parallel or perpendicular to the axis, and write the coupling as \(T\,d_Ad_B\), with \(T=-2/R^3\) or \(T=1/R^3\). By symmetry \(d_A=d_B=d\), and the total energy, including the cost \(d^2/2\alpha\) of polarizing each atom, is

\[
W=\frac{d^2}{\alpha}-2Fd+Td^2 .
\]

Setting \(dW/dd=0\) gives \(d=\alpha F/(1+\alpha T)\), and inserting this gives

\[
W=-\frac{\alpha F^2}{1+\alpha T}
=-\alpha F^2+\alpha^2F^2\,T-\alpha^3F^2T^2+\dots
\]

The first term belongs to the separated atoms. The second is \(U\), with the factor one. The polarization cost is already contained in the first term, and because the dipoles sit at an energy minimum, their mutual adjustment enters only in the third.

A quantum check uses two model atoms, each with one s state and three p states, an excitation energy of one and a transition dipole of one, so that \(\alpha=2\). The full pair Hamiltonian is diagonalized with \(+V\) and with \(-V\). Half the difference isolates the part odd in \(V\). At \(F=0.005\) and \(\theta=0\), this part, divided by \(F^2/R^3\), is \(-7.9992\), against \(-8\) from the formula. The small gap can be traced. In this model the dipole is

\[
\frac{2F}{\sqrt{1+4F^2}}\approx2F(1-2F^2),
\]

so its square is reduced by the fraction \(4F^2=10^{-4}\), as observed.

### The dispersion coefficient

Without the field, parity removes the first-order energy, and the second order gives

\[
-\frac{C_6}{R^6}=-\sum_{k,l}\frac{|\langle kl|V|00\rangle|^2}{\omega_k+\omega_l}.
\]

Write \(V=\sum_{ij}T_{ij}\,d_{A,i}\,d_{B,j}/R^3\) with \(T_{ij}=\delta_{ij}-3n_in_j\). For a spherical atom, the sum over the substates of an excited level \(k\) makes \(\langle0|d_i|k\rangle\langle k|d_j|0\rangle\) equal to \(z_k^2\,\delta_{ij}\), where \(z_k^2\) is the summed square of the \(z\) matrix elements. The angular factor is then \(\sum_{ij}T_{ij}^2=3-6+9=6\), and with \(k\) and \(l\) now counting levels,

\[
C_6=6\sum_{k,l}\frac{z_k^2z_l^2}{\omega_k+\omega_l}.
\]

The denominator is separated by the identity

\[
\frac{1}{a+b}=\frac2\pi\int_0^\infty\frac{ab\,d\omega}{(a^2+\omega^2)(b^2+\omega^2)},\qquad a,b>0 .
\]

The polarizability at imaginary frequency is \(\alpha(i\omega)=\sum_k2\omega_kz_k^2/(\omega_k^2+\omega^2)\). Each factor \(\omega_kz_k^2/(\omega_k^2+\omega^2)\) thus contributes half a polarizability, and

\[
C_6=6\cdot\frac2\pi\cdot\frac14\int_0^\infty\alpha(i\omega)^2d\omega
=\frac3\pi\int_0^\infty\alpha(i\omega)^2\,d\omega .
\]

For the model atoms the sum is \(6/2=3\), which the diagonalization confirms. For rubidium, the integral over the PBE0 response gives the value 6354 quoted in the problem.

### The length that belongs to dispersion

At zero collision energy, the radial function \(u\) of the s wave obeys \(u''=-(2\mu C_6/R^6)\,u\) in the absence of the field. Define the van der Waals length

\[
R_v=\tfrac12(2\mu C_6)^{1/4},\qquad\text{so that}\qquad 2\mu C_6=16R_v^4 .
\]

The local wavenumber is then \(k=4R_v^2/R^3\). A wave is semiclassical where \(1/k\) changes slowly, that is, where

\[
\left|\frac{d}{dR}\frac1k\right|=\frac{3R^2}{4R_v^2}\ll1 .
\]

At \(R=R_v\) this quantity is \(3/4\). Well inside \(R_v\) the dispersion force drives fast oscillations, and well outside it the slow wave is nearly free. This makes \(R_v\) the natural length of low-energy dispersion scattering.

### How the field-induced term reaches the s wave

Multiplying \(U\) by \(2\mu\) gives \(2D(1-3\cos^2\theta)/R^3\), with the dipole length

\[
D=\mu C_3=\mu\alpha^2F^2 .
\]

The angular factor equals \(-2P_2(\cos\theta)\). Its mean over all directions is zero, so it has no matrix element between s waves. It does couple the s wave to the d wave. Since \(Y_{20}=\sqrt5\,P_2Y_{00}\) and the directional mean of \(P_2^2\) is \(1/5\),

\[
\langle Y_{20}|1-3\cos^2\theta|Y_{00}\rangle=-2\sqrt5\cdot\frac15=-\frac{2}{\sqrt5}.
\]

Consider zero energy and distances far beyond \(R_v\), \(D\) and the magnitude of the scattering length, where the dispersion term and the remaining couplings are small. The s wave is \(u_0\approx R\), up to a constant factor. It drives the d wave through

\[
u_2''-\frac{6}{R^2}u_2=-\frac{4D}{\sqrt5\,R^3}\,u_0\approx-\frac{4D}{\sqrt5\,R^2}.
\]

A constant solves this equation: \(-6u_2=-4D/\sqrt5\), hence \(u_2=2D/(3\sqrt5)\). This d wave acts back on the s wave through the same coupling:

\[
u_0''=-\frac{4D}{\sqrt5R^3}\cdot\frac{2D}{3\sqrt5}
=-\frac{8D^2}{15R^3}\approx-\frac{8D^2}{15}\,\frac{u_0}{R^4}.
\]

The last step used \(u_0\approx R\). The s wave therefore feels an attractive potential proportional to \(1/R^4\). Written as \(u_0''=-\beta^2u_0/R^4\), its strength is the length

\[
\beta=\sqrt{8/15}\;D=0.730\,D .
\]

The field-induced interaction thus changes the s-wave scattering length in second order. The d wave itself is of first order in \(D\), so slow atoms are also scattered from the s wave into the d wave, with an amplitude proportional to \(D\). Because the potential falls off only as \(1/R^3\), the higher partial waves also scatter with amplitudes proportional to \(D\) as the energy goes to zero. Averaged over the directions of incidence, the first-order cross section of the even waves is about \(1.1D^2\), of which the transitions between s and d supply about half. The odd waves, where the symmetry of the pair allows them, add about \(3.3D^2\). At \(D=R_v\) the even part is roughly a tenth of \(4\pi\bar a^2\), where \(\bar a=0.956R_v\) is the mean scattering length of a pure dispersion tail. In all these effects, \(D\) measures the strength of the field-induced interaction. This gives part (b) a definite meaning: the two interactions rival each other when \(D=R_v\).

The argument was checked by solving the coupled s, d and g equations at zero energy, with the dispersion term retained and a hard wall at short distance. If the s wave is \(R-a\), with scattering length \(a\), the source of the d wave gains a part proportional to \(a/R^3\). A trial term \(B/R\) gives \(2B-6B=4Da/\sqrt5\), so that, with the s wave as the only source,

\[
u_2=\frac{2D}{3\sqrt5}-\frac{Da}{\sqrt5\,R}.
\]

At \(D=R_v\) and \(R\approx100R_v\), for the wall position with the smallest \(|a|\), the numerical d wave is \(0.2976R_v\) and this formula gives \(0.2971R_v\). The formula leaves out a second term of order \(1/R\). The diagonal element \(\langle Y_{20}|1-3\cos^2\theta|Y_{20}\rangle=-4/7\), acting on the constant part of \(u_2\), adds the source \(-16D^2/(21\sqrt5R^3)\) and hence the term \(+4D^2/(21\sqrt5R)\), which is \(0.00085R_v\) here. The numerical d wave is also set to zero at \(1000R_v\), which admixes the free solution \(R^3\) and lowers the value by the fraction \((100/1000)^3\), or \(0.0003R_v\). Together these two account for the difference. The comparison confirms the constant \(2D/(3\sqrt5)=0.2981R_v\), on which \(\beta\) rests, and it is not a separate test of the term in \(a\).

The same calculation shows what the criterion means for scattering. Twelve wall positions were spread over one full period of the short-range phase. At \(D=0.1R_v\) the median change of the scattering length caused by the field is \(0.0045R_v\). At \(D=R_v\) it is \(0.39R_v\), comparable with the natural length. Other sets of wall positions over one period give medians between \(0.0036R_v\) and \(0.0044R_v\) in the first case and between \(0.41R_v\) and \(0.49R_v\) in the second, so these numbers indicate a size and no more. The ratio of the two medians is 87, where second order alone would give 100. The ratio depends on the chosen wall positions, and second order need not hold at \(D=R_v\), so these two values do not test the power, which rests on the derivation above. Since \(D\propto F^2\), the weak-field change scales roughly as \(F^4\). The passage is therefore fairly steep in the field, but it is a crossover and not a threshold.

### The field

Setting \(\mu\alpha^2F^2=R_v\) gives

\[
F_*=\frac1\alpha\sqrt{\frac{R_v}{\mu}} .
\]

Inserting \(R_v\) gives \(R_v/\mu=\tfrac12(2C_6)^{1/4}\mu^{-3/4}\). The powers of two in the square root combine to \(2^{-1/2}\cdot2^{1/8}=2^{-3/8}\), so that

\[
\boxed{\,F_*=2^{-3/8}\,\frac{C_6^{1/8}}{\alpha\,\mu^{3/8}}\,}
\]

For rubidium,

\[
2\mu C_6=2(7.930\times10^4)(6354)=1.008\times10^9,
\qquad R_v=\tfrac12(178.2)=89.1,
\]

\[
F_*=\frac{1}{393.9}\sqrt{\frac{89.1}{7.930\times10^4}}
=\frac{0.0335}{393.9}=8.51\times10^{-5},
\]

which is 438 kV/cm at this level of theory.

The two potentials can now be compared directly. At \(F_*\) one has \(C_3=R_v/\mu\), while the definition of \(R_v\) gives \(C_6=8R_v^4/\mu\). The head-to-tail attraction \(2C_3/R^3\) equals \(C_6/R^6\) at

\[
R=\left(\frac{C_6}{2C_3}\right)^{1/3}=4^{1/3}R_v\approx141 .
\]

Inside this distance dispersion is the stronger of the two. Outside it, the field-induced attraction is.

### Is the solution valid at this field?

*Linear response.* A self-consistent PBE0 calculation of the atom at \(F_*\) gives a dipole of 0.03351, against \(\alpha F_*=0.03352\). The nonlinear response is negligible here.

*Mutual induction.* The classical expansion above has the parameter \(\alpha|T|\), at most \(2\alpha/R^3\). At \(R=R_v\) this is about \(1.1\times10^{-3}\), so this correction to \(U\) is small. The quantum terms of order \(F^2/R^6\) also include a change of \(C_6\) by the field, which has not been computed.

*Ionization.* An electron at distance \(r\) from the ion, on the side towards which the field pulls it, has the potential energy \(-1/r-Fr\). The maximum lies at \(r=F^{-1/2}\) and has the height \(-2\sqrt F\). It sinks to the level \(-I\) at \(F=I^2/4=5.98\times10^{-3}\), about 70 times \(F_*\). Classical escape over the barrier is therefore far off.

*Collision energy.* The zero-energy treatment needs a collision energy well below \(1/(\mu R_v^2)=1.6\times10^{-9}\) hartree.

*Atomic data.* This is the weakest point. The functional PBE gives \(\alpha=361\), which at unchanged \(C_6\) would raise \(F_*\) to 477 kV/cm. The measured polarizability is roughly 320, so PBE0 exceeds it by nearly a quarter of the measured value. The larger basis lowers \(\alpha\) by only 0.6 and \(C_6\) by 12, and it leaves \(F_*\) at 438 kV/cm, so the basis accounts for little of this error. The calculations do not show how the rest divides between the functional and the effective potential with its missing response of the inner electrons. With \(\alpha=320\) and unchanged \(C_6\), the field would be about 540 kV/cm. The dispersion coefficient matters much less: halving it lowers the field by the factor \(2^{-1/8}=0.92\), to about 490 kV/cm. If the true \(C_6\) lies between the PBE0 value and half of it, the field lies between about 490 and 540 kV/cm, so a realistic answer to part (c) is roughly 500 kV/cm.

The hard-wall model shows how sensitive scattering typically is, and it does not predict the scattering length of rubidium. That would require the short-range molecular potentials and the hyperfine structure.

## Comparison of the two

The estimate and the full solution share the same powers of \(\alpha\), \(C_6\) and \(\mu\). With the PBE0 data, the estimate is larger by a factor of 1.53, which splits into two parts:

\[
\frac{F_{\rm est}}{F_*}
=2^{3/8}\left(\frac{\alpha^2I}{C_6}\right)^{1/8}
=1.30\times1.18=1.53 .
\]

The first part comes from the choice of length and criterion. The second comes from the crude dispersion coefficient. That coefficient is too large by a factor of 3.8, but the eighth root reduces this to 18 percent. An error in \(\alpha\), by contrast, passes to the field at full strength when \(C_6\) is held fixed.

The choice of criterion deserves the same scrutiny. If one demanded \(C_3/R^3=C_6/R^6\) at \(R=R_v\), then \(C_3\) would have to be \(C_6/R_v^3=8R_v/\mu\), eight times its value at \(F_*\). The field would be \(\sqrt8\) times larger, about 1240 kV/cm with the PBE0 data. A quoted crossover field thus has a meaning only together with its definition.

What scaling could not supply is the mechanism. It compared two potentials as if both acted directly on the slow wave, whereas \(U\) has no matrix element between s waves. It reaches the s wave through the coupling to the d wave and scatters the higher partial waves directly, in both cases with a strength measured by the length \(D\). The estimate amounts to setting \(D\) equal to \((\mu C_6)^{1/4}\), which differs from \(R_v\) only by a numerical factor, and this is why its powers survive. The values behind these comparisons are listed in the numerical output.

## Computed results

```
MODEL PAIR (gap = 1, transition dipole = 1, model units)
polarizability                     2.0000
field, 1/R^3                       0.0050, 1.0e-04
theta (deg), U R^3/F^2 diagonalized, formula
    0.00    -7.9992    -8.0000
   22.92    -6.1796    -6.1802
   54.74    -0.0000    -0.0000
   68.75     2.4241     2.4244
   90.00     3.9996     4.0000
C6 diagonalized, integral          3.00000, 3.00000
SCATTERING MODEL (lengths in units of Rv)
s-s and s-d angular elements       0.0000, -0.89443
R^-4 tail length / D               0.7303
d-wave amplitude, numerical        0.2976
d-wave amplitude, formula          0.2971
number of wall positions           12
median length change, D = 0.1 Rv   0.00447
median length change, D = Rv       0.3909
RUBIDIUM, PBE0 (atomic units unless stated)
explicit electrons                 9
basis functions                    75
alpha, linear response             393.85
alpha, finite field                393.75
finite field used                  2.0e-04
alpha, PBE finite field            361.38
C6, frequency integral             6354.4
C6, sum over excitations           6354.4
mass number                        87
reduced mass                       79295.6
van der Waals length Rv            89.086
crossover field F*                 8.5103e-05
crossover field F* (kV/cm)         437.6
C3 at F*                           1.1235e-03
induced dipole alpha F*            0.03352
induced dipole, SCF at F*          0.03351
D from SCF dipole                  89.066
head-to-tail crossing distance     141.41
C3/Rv^3 at F*                      1.589e-09
ionization energy                  0.15465
saddle-point ionization field      5.979e-03
saddle field / F*                  70.3
```
